# Injected charge in a trap-free space-charge-limited diode: verification in Python

```python
"""
Result under test: a trap-free, drift-only, unipolar diode with an ample
injecting contact stores the charge per area Q = (3/2) C0 V, C0 = eps/L.
L: thickness, V: voltage, eps: permittivity, mu: mobility, J: current density,
E: field, x: distance from the injecting contact.
Scaled units: L = V = eps = mu = 1. Then charge is in C0*V, time in L^2/(mu V),
current in eps mu V^2/L^3, and density in eps V/(q L^2).
"""
import numpy as np
from scipy.constants import e, k, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve


def simulate_sheets(sheet=0.004, dt=2.5e-4, t_start=4.0, t_end=8.0):
    """Inject discrete charge sheets whenever the contact field permits it.

    Sheets are ordered from oldest to newest. Each moves in the average
    of the fields on its two sides, at fixed total voltage.
    """
    x = np.empty(0)
    births = []
    charges, centroids, transits = [], [], []
    exits = 0
    for step in range(int(round(t_end / dt))):
        time = step * dt
        contact_field = 1.0 - sheet * np.sum(1.0 - x)
        n_new = max(0, int(np.floor(contact_field / sheet)))
        if n_new:
            x = np.concatenate((x, np.zeros(n_new)))
            births.extend([time] * n_new)
            contact_field -= n_new * sheet
        behind = np.arange(len(x) - 1, -1, -1)
        field = contact_field + sheet * (behind + 0.5)
        if time >= t_start:
            charges.append(sheet * len(x))
            centroids.append(x.mean())
        profile = (x.copy(), field.copy())
        x = x + field * dt
        n_out = int(np.count_nonzero(x >= 1.0))
        if n_out:
            if time >= t_start:
                exits += n_out
                transits.extend(time + dt - b for b in births[:n_out])
            x = x[n_out:]
            del births[:n_out]
    current = exits * sheet / (t_end - t_start)
    return (np.mean(charges), np.mean(centroids), current,
            np.mean(transits), profile)


def small_signal_admittance(omega):
    """Integrate the linearized total-current equation, using s = sqrt(x).

    u is the product of steady field and field perturbation; v is voltage.
    The perturbing total current has unit amplitude.
    """
    a = 1.5

    def rhs(s, y):
        u, v = y
        return [2 * s - 2j * omega * u / a, 2 * u / a]

    sol = solve_ivp(rhs, (0, 1), np.array([0j, 0j]),
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return 1 / sol.y[1, -1]


def charge_factor(weight, mean_field):
    """Return E(L)/(V/L), where weight(E) is proportional to dx/dE."""
    def mismatch(end_field):
        length = quad(weight, 0, end_field)[0]
        voltage = quad(lambda f: f * weight(f), 0, end_field)[0]
        return voltage / length / mean_field - 1
    end = brentq(mismatch, 1.001 * mean_field, 3 * mean_field)
    return end / mean_field


def diffusion_solution(theta, contact_density):
    """Drift-diffusion solution with theta = kT/(qV).

    Integrate from collector to injector. The injector is the plane where
    density reaches contact_density; current and collector field are adjusted
    to make the length and the quasi-Fermi voltage both equal one.
    """
    def integrate(current, end_field):
        def rhs(s, y):
            field, density, voltage = y
            return [-density, -(density * field - current) / theta,
                    current / density]

        def injector(s, y):
            return y[1] - contact_density
        injector.terminal = True

        def zero_field(s, y):
            return y[0]

        sol = solve_ivp(rhs, (0, 10), [end_field, current / end_field, 0],
                        method="LSODA", events=(injector, zero_field),
                        rtol=1e-8, atol=1e-10)
        assert len(sol.t_events[0]) == 1
        return sol

    def residual(z):
        sol = integrate(*z)
        return [sol.t_events[0][0] - 1, sol.y_events[0][0][2] - 1]

    root = fsolve(residual, [1.125, 1.5], epsfcn=1e-8, xtol=1e-6)
    assert np.max(np.abs(residual(root))) < 1e-5
    sol = integrate(*root)
    assert len(sol.t_events[1]) == 1
    virtual_contact = sol.t_events[0][0] - sol.t_events[1][0]
    layer_charge = -sol.y_events[0][0][0]
    return root[1], layer_charge, virtual_contact


# Discrete sheets: tolerances cover finite sheet charge and time step.
q_sim, center_sim, j_sim, transit_sim, profile = simulate_sheets()
assert abs(q_sim - 3 / 2) < 0.015
assert abs(center_sim - 1 / 3) < 0.005
assert abs(j_sim - 9 / 8) < 0.015
assert abs(transit_sim - 4 / 3) < 0.015
assert abs(q_sim - j_sim * transit_sim) < 0.02
profile_error = np.max(np.abs(profile[1] - 1.5 * np.sqrt(profile[0])))
assert profile_error < 0.02

# Terminal response is distinct from the derivative of stored charge.
y_low = small_signal_admittance(0.01)
y_high = small_signal_admittance(300.0)
c_low, c_high = y_low.imag / 0.01, y_high.imag / 300.0
assert abs(y_low.real - 9 / 4) < 1e-3
assert abs(c_low - 3 / 4) < 1e-3
assert abs(c_high - 1) < 0.01

# Rough typical parameters for a conjugated-polymer hole-only diode.
length = 300e-9
voltage = 3.0
eps_r = 3.0
mobility = 5e-11
temperature = 295.0
eps = eps_r * epsilon_0
mean_field = voltage / length
capacitance = eps / length
charge = 1.5 * capacitance * voltage
end_field = 1.5 * mean_field
current = 9 / 8 * eps * mobility * voltage**2 / length**3
transit = 4 / 3 * length**2 / (mobility * voltage)
density_unit = eps * voltage / (e * length**2)

# Field-activated mobility: mu proportional to exp(gamma sqrt(E)).
gamma = 5e-4
factor_constant = charge_factor(lambda f: f, mean_field)
factor_field = charge_factor(
    lambda f: f * np.exp(gamma * np.sqrt(f)), mean_field)
assert abs(factor_constant - 1.5) < 1e-7
assert 1 < factor_field < factor_constant

# Density-dependent transport: J proportional to density**m times E.
density_power = 1.3
factor_density = charge_factor(lambda f: f**(1 / density_power), 1.0)
factor_density_formula = (2 * density_power + 1) / (density_power + 1)
assert abs(factor_density - factor_density_formula) < 1e-6

# Uniform ionized acceptors; the factor refers to net charge.
background = 1e21
b = background / density_unit


def background_residual(z):
    j, f_end = z
    distance = quad(lambda f: f / (j - b * f), 0, f_end)[0]
    drop = quad(lambda f: f**2 / (j - b * f), 0, f_end)[0]
    return [distance - 1, drop - 1]


background_root = fsolve(background_residual, [1.25, 1.47])
assert np.max(np.abs(background_residual(background_root))) < 1e-8
factor_background = background_root[1]
assert 1 < factor_background < 1.5

# Diffusion at the example voltage, then its approach to the drift limit.
# The unequal contact densities also give an opposing built-in voltage, about
# 0.14 V in the example. With the field integral held at 3 V instead, the
# factor would be about 1.66.
thermal_voltage = k * temperature / e
theta = thermal_voltage / voltage
contact_density = 1e24
scaled_contact = contact_density / density_unit
factor_diffusion, layer_charge, virtual_contact = diffusion_solution(
    theta, scaled_contact)
theta_values = [1e-2, 1e-3, 1e-4]
diffusion_factors = [diffusion_solution(t, scaled_contact)[0]
                     for t in theta_values]
deviations = np.abs(np.array(diffusion_factors) - 1.5)
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 0.03

built_in = 0.2
site_density = 1e27
breakdown_field = 1e8

print("INPUTS (rough typical values)")
print(f"thickness = {length*1e9:.0f} nm")
print(f"voltage = {voltage:.1f} V")
print(f"relative permittivity = {eps_r:.1f}")
print(f"mobility = {mobility*1e4:.1e} cm2/Vs")
print(f"temperature = {temperature:.0f} K")
print("IDEAL DIODE")
print(f"geometrical capacitance = {capacitance*1e5:.3f} nF/cm2")
print(f"C0 times V = {capacitance*voltage*1e5:.2f} nC/cm2")
print(f"injected charge = {charge*1e5:.2f} nC/cm2")
print(f"injected charge = {charge*100:.5f} uC/cm2")
print(f"carriers per area = {charge/e*1e-4:.3e} cm^-2")
print(f"mean field = {mean_field*1e-8:.3f} MV/cm")
print(f"collector field = {end_field*1e-8:.3f} MV/cm")
print(f"current density = {current*0.1:.4f} mA/cm2")
print(f"transit time = {transit*1e3:.3f} ms")
print(f"mean density = {charge/(e*length)*1e-6:.3e} cm^-3")
for fraction in (0.1, 0.5, 1.0):
    local_field = end_field * np.sqrt(fraction)
    local_density = current / (e * mobility * local_field)
    print(f"x={fraction*length*1e9:.0f} nm: E={local_field*1e-8:.4f} MV/cm,"
          f" p={local_density*1e-6:.3e} cm^-3")
print("CHARGE-SHEET SIMULATION (scaled units)")
print(f"stored charge / C0V = {q_sim:.4f}")
print(f"centroid / L = {center_sim:.4f}")
print(f"current = {j_sim:.4f}")
print(f"transit time = {transit_sim:.4f}")
print(f"largest field-profile error = {profile_error:.4f}")
print("SMALL-SIGNAL RESPONSE (scaled units)")
print(f"low-frequency conductance = {y_low.real:.4f}")
print(f"low-frequency C/C0 = {c_low:.4f}")
print(f"high-frequency C/C0 = {c_high:.4f}")
print("NEGLECTED EFFECTS (diffusion runs include their own built-in voltage)")
print(f"field coefficient gamma = {gamma:.1e} (m/V)^0.5")
print(f"mobility rise at ideal E(L) = "
      f"{np.exp(gamma*np.sqrt(end_field)):.2f} times")
print(f"factor with field-dependent mobility = {factor_field:.4f}")
print(f"density power m = {density_power:.1f}")
print(f"factor with density-dependent transport = {factor_density:.4f}")
print(f"background acceptors = {background*1e-6:.1e} cm^-3")
print(f"net-charge factor with background = {factor_background:.4f}")
print(f"thermal voltage = {thermal_voltage*1e3:.2f} mV")
print(f"kT/qV = {theta:.5f}")
print(f"contact density = {contact_density*1e-6:.1e} cm^-3")
print(f"collector-charge factor with diffusion = {factor_diffusion:.4f}")
print(f"extra contact-layer charge / C0V = {layer_charge:.4f}")
print(f"virtual-contact position = {virtual_contact*length*1e9:.2f} nm")
for t, factor in zip(theta_values, diffusion_factors):
    print(f"diffusion test: kT/qV={t:.0e}, factor={factor:.4f}")
print(f"assumed built-in voltage = {built_in:.1f} V")
print(f"charge reduction from it = {100*built_in/voltage:.2f} percent")
print(f"assumed site density = {site_density*1e-6:.1e} cm^-3")
print(f"contact site occupation = {contact_density/site_density:.1e}")
print(f"rough breakdown field = {breakdown_field*1e-8:.1f} MV/cm")
print(f"breakdown / collector field = {breakdown_field/end_field:.2f}")
print("done: every assertion held")
```

Output:

```
INPUTS (rough typical values)
thickness = 300 nm
voltage = 3.0 V
relative permittivity = 3.0
mobility = 5.0e-07 cm2/Vs
temperature = 295 K
IDEAL DIODE
geometrical capacitance = 8.854 nF/cm2
C0 times V = 26.56 nC/cm2
injected charge = 39.84 nC/cm2
injected charge = 0.03984 uC/cm2
carriers per area = 2.487e+11 cm^-2
mean field = 0.100 MV/cm
collector field = 0.150 MV/cm
current density = 0.0498 mA/cm2
transit time = 0.800 ms
mean density = 8.290e+15 cm^-3
x=30 nm: E=0.0474 MV/cm, p=1.311e+16 cm^-3
x=150 nm: E=0.1061 MV/cm, p=5.862e+15 cm^-3
x=300 nm: E=0.1500 MV/cm, p=4.145e+15 cm^-3
CHARGE-SHEET SIMULATION (scaled units)
stored charge / C0V = 1.4979
centroid / L = 0.3337
current = 1.1240
transit time = 1.3319
largest field-profile error = 0.0014
SMALL-SIGNAL RESPONSE (scaled units)
low-frequency conductance = 2.2500
low-frequency C/C0 = 0.7500
high-frequency C/C0 = 1.0000
NEGLECTED EFFECTS (diffusion runs include their own built-in voltage)
field coefficient gamma = 5.0e-04 (m/V)^0.5
mobility rise at ideal E(L) = 6.93 times
factor with field-dependent mobility = 1.3729
density power m = 1.3
factor with density-dependent transport = 1.5652
background acceptors = 1.0e+15 cm^-3
net-charge factor with background = 1.4708
thermal voltage = 25.42 mV
kT/qV = 0.00847
contact density = 1.0e+18 cm^-3
collector-charge factor with diffusion = 1.5933
extra contact-layer charge / C0V = 1.6696
virtual-contact position = 15.57 nm
diffusion test: kT/qV=1e-02, factor=1.6018
diffusion test: kT/qV=1e-03, factor=1.5273
diffusion test: kT/qV=1e-04, factor=1.5063
assumed built-in voltage = 0.2 V
charge reduction from it = 6.67 percent
assumed site density = 1.0e+21 cm^-3
contact site occupation = 1.0e-03
rough breakdown field = 1.0 MV/cm
breakdown / collector field = 6.67
done: every assertion held
```
